# The mean electric field on a 1s electron and the Schwinger field, part 2

We compare the mean field magnitude \(\langle F\rangle\) on the 1s electron of a one-electron ion, nuclear charge \(Z\), with the Schwinger field \(F_S=c^3=1.3233\times10^8\) V/Å. The nucleus is fixed; radiative corrections are omitted. Atomic units: \(\hbar=m=e=4\pi\epsilon_0=1\), \(c=1/\alpha=137.036\); length 0.52918 Å, energy 27.211 eV, field 51.422 V/Å. The rest energy is \(c^2\) (510999 eV), the reduced Compton wavelength \(1/c\) (0.0038616 Å), and \(x=Z\alpha=Z/c\). For a point nucleus,

\[
\frac{F(r)}{F_S}=\frac{Z}{r^2c^3}=x\left(\frac{1/c}{r}\right)^2 . \tag{1}
\]

The envelope estimate minimises \(1/(2r^2)-Z/r\), giving \(r=1/Z\) and \(F/F_S=x^3\). The Schrödinger mean is \(2Z^3\). Averages use

\[
\int_0^\infty r^se^{-br}dr=\frac{\Gamma(s+1)}{b^{s+1}},\qquad \Gamma(s+1)=\int_0^\infty t^se^{-t}dt,\qquad s>-1. \tag{2}
\]

The Dirac Hamiltonian is \(H=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2+V\), with \(V\) the potential energy and \(\varepsilon=E-c^2\). The upper (\(\beta=+1\)) and lower (\(\beta=-1\)) radial functions \(P,Q\) have density \(P^2+Q^2\) and obey

\[
P'=\frac Pr+\frac{\varepsilon-V+2c^2}{c}\,Q,\qquad Q'=-\frac Qr-\frac{\varepsilon-V}{c}\,P. \tag{4}
\]

For \(V=-Z/r\), \(P=Nr^\gamma e^{-\lambda r}\) and \(Q\propto P\), with \(\gamma=\sqrt{1-x^2}\) from matching \(1/r\) terms, and

\[
\varepsilon=-c^2(1-\gamma),\qquad \lambda=\frac{\varepsilon}{cq}=cx=Z. \tag{5}
\]

Here \(q=Q/P\). The mean is

\[
\langle F\rangle=\frac{2Z^3}{\gamma(2\gamma-1)},\qquad\frac{\langle F\rangle}{F_S}=\frac{2x^3}{\gamma(2\gamma-1)},\qquad\gamma>\tfrac12. \tag{6}
\]

At small \(x\) it is \(2Z^3(1+\tfrac32x^2+\dots)\). It reaches \(F_S\) at \(Z=83.92\) and diverges at \(Z=118.68\). Its local exponent is

\[
n=\frac{d\ln\langle F\rangle}{d\ln Z}=3+\frac{x^2(4\gamma-1)}{\gamma^2(2\gamma-1)}. \tag{7}
\]

The field exceeds \(F_S\) inside \(r_S=\sqrt x/c\), with probability

\[
w(r_S)=\frac{1}{\Gamma(2\gamma+1)}\int_0^{2Zr_S}t^{2\gamma}e^{-t}dt, \tag{8}
\]

and \(w=\tfrac12\) defines the median radius.

Free states have \(E\ge c^2\) (upper continuum) or \(E\le-c^2\) (lower continuum, filled in the vacuum; a hole is a positron). In a uniform field \(F\ll F_S\) extending over at least \(2c^2/F\), electrons tunnel between them with probability \(e^{-\pi F_S/F}\), to leading exponential order.

## A nucleus of finite size

Model the nucleus as a uniformly charged sphere of radius \(R\). The charge within \(r<R\) is \(Z(r/R)^3\), so Gauss's law gives \(F=Zr/R^3\) inside. The force on the electron points inward, so \(dV/dr=F\), and integrating inward from \(V(R)=-Z/R\),

\[
V(r)=-\frac ZR-\int_r^R\frac{Zs}{R^3}ds=-\frac{Z}{2R}\left(3-\frac{r^2}{R^2}\right),\qquad r<R .
\]

For the radius take \(R=r_0A^{1/3}\), the rule for matter of constant density, with \(r_0\approx1.2\times10^{-5}\) Å and mass number \(A\approx2.5Z\). Both numbers are rough empirical values for heavy nuclei. They let \(Z\) vary continuously.

Equations (4) must now be integrated numerically, and polar variables make this simple. Put \(P=\rho\cos\theta\) and \(Q=\rho\sin\theta\). Differentiating gives \(PQ'-QP'=\rho^2\theta'\) and \(PP'+QQ'=\rho\rho'\). Inserting (4),

\[
PQ'-QP'=-\frac{2PQ}{r}-\frac{\varepsilon-V}{c}P^2-\frac{\varepsilon-V+2c^2}{c}Q^2,\qquad PP'+QQ'=\frac{P^2-Q^2}{r}+2cPQ,
\]

where the terms in \(\varepsilon-V\) cancel in the second expression. Dividing by \(\rho^2\),

\[
\theta'=-\frac{\sin2\theta}{r}-\frac{\varepsilon-V}{c}\cos^2\theta-\frac{\varepsilon-V+2c^2}{c}\sin^2\theta,\qquad(\ln\rho)'=\frac{\cos2\theta}{r}+c\sin2\theta. \tag{9}
\]

The radial density is \(\rho^2\), and the equation for \(\theta\) does not contain \(\rho\).

Two boundary values are needed. Near the origin \(V\) is finite, the regular solution has \(P\propto r\), and the second equation of (4), written as \((rQ)'=-(\varepsilon-V)rP/c\), gives \(Q\propto r^2\), so \(\theta\to0\). At large \(r\) drop the \(1/r\) terms and set \(\theta'\approx0\). Then \(\tan^2\theta=-(\varepsilon-V)/(\varepsilon-V+2c^2)\), and decay of \(\rho\) needs \(\sin2\theta<0\), which selects the root between \(-\pi/2\) and 0. One integrates outward from the first value and inward from the second and adjusts \(\varepsilon\) until the angles agree at a matching radius.

A variation of (9) shows why this works. The derivative of the right side with respect to \(\theta\) is \(-2\cos2\theta/r+\sin2\theta\,[(\varepsilon-V)-(\varepsilon-V+2c^2)]/c=-2(\ln\rho)'\), and the derivative with respect to \(\varepsilon\) is \(-1/c\). So \(\delta\theta'=-2(\ln\rho)'\delta\theta-\delta\varepsilon/c\), and multiplying by \(\rho^2\),

\[
(\rho^2\delta\theta)'=-\rho^2\,\delta\varepsilon/c. \tag{10}
\]

At fixed \(\varepsilon\), an error in the starting angle dies away as \(1/\rho^2\), and \(\rho\) is tiny at both starting points. With \(\delta\varepsilon>0\), the outward angle decreases by \(\delta\varepsilon\int_0^r\rho^2dr'/(c\rho^2)\) and the inward angle increases by \(\delta\varepsilon\int_r^\infty\rho^2dr'/(c\rho^2)\). The mismatch falls monotonically with \(\varepsilon\) and has a single zero. Other levels correspond to a mismatch of a multiple of \(\pi\), which gives \(P\) nodes.

Two exact relations check the finite-nucleus solution, where no closed formula exists. Both use the fact that \(\langle H\rangle\) is stationary at an eigenstate: a first-order change \(\delta\psi\) that keeps the norm changes \(\langle H\rangle\) by \(E\,\delta\langle\psi|\psi\rangle=0\). First, a change of \(Z\) at fixed \(R\) changes \(\varepsilon\) only through \(V\), which is proportional to \(Z\); this is the Hellmann–Feynman relation \(\partial\varepsilon/\partial Z=\langle V\rangle/Z\). Second, take the rescaled state \(\psi_s(\mathbf r)=s^{3/2}\psi(s\mathbf r)\), which has the same norm. A change of variable gives \(\langle H\rangle_s=sT+c^2\langle\beta\rangle+\langle V(r/s)\rangle\) with \(T=\langle c\,\boldsymbol\alpha\cdot\mathbf p\rangle\). Stationarity at \(s=1\) gives \(T=\langle rV'\rangle=\langle rF\rangle\). Since \(\langle\beta\rangle=\langle\cos^2\theta-\sin^2\theta\rangle=1-2\langle\sin^2\theta\rangle\) and \(\varepsilon+c^2=T+c^2\langle\beta\rangle+\langle V\rangle\), the virial relation is

\[
\langle rF\rangle=\varepsilon+2c^2\langle\sin^2\theta\rangle-\langle V\rangle. \tag{11}
\]

The size of the nuclear effect on \(\langle F\rangle\) follows from scaling. For \(r\ll Z/c^2=x/c\), the constants \(\varepsilon\) and \(2c^2\) in (4) are small beside \(|V|\). The argument needs \(R\ll x/c\), which holds for heavy nuclei: for lead the ratio of the two lengths is about 0.03. Without them, multiplying (4) by \(r\) leaves equations that contain only \(r\,d/dr\) and \(rV\), a function of \(r/R\). Outside the nucleus their solutions are \(r^{\gamma}\) and \(r^{-\gamma}\), by the matching of \(1/r\) terms done above. The true solution must join the point-nucleus form \(Nr^\gamma\) for \(r\gg R\), so it is \(NR^\gamma\) times a function of \(r/R\), and it differs from the point form by a relative amount of order \((R/r)^{2\gamma}\). The field is \(Z/R^2\) times a function of \(r/R\). The change in \(\int F\rho^2dr\) is then \(ZN^2R^{2\gamma-1}\) times a pure number that depends on \(x\). The integral that defines this number converges at large \(r/R\), where its integrand goes as \(r^{-2}\,r^{2\gamma}\,r^{-2\gamma}=r^{-2}\). By (2), \(N^2\propto Z^{2\gamma+1}\), and \(\langle F\rangle\propto Z^3\), so at fixed \(x\) and to leading order in \(R\)

\[
\text{fractional loss of }\langle F\rangle\ \propto\ (ZR)^{2\gamma-1}. \tag{12}
\]

For the lightest nuclei \(R\) is not small beside \(x/c\), but there the Schrödinger density \(P^2\approx4Z^3r^2\) near the origin gives the loss directly. The region \(r<R\) contributes \(\int_0^R(Z/r^2)\,4Z^3r^2dr=4Z^4R\) for the point and \(\int_0^R(Zr/R^3)\,4Z^3r^2dr=Z^4R\) for the sphere, so the fractional loss is \(3Z^4R/(2Z^3)=\tfrac32ZR\), the power (12) gives at \(\gamma=1\).

For the energy, stationarity gives \(d\varepsilon/dR=\langle\partial V/\partial R\rangle\). The derivative is of order \(Z/R^2\) and vanishes outside the nucleus, where the electron spends all but a fraction \(\propto N^2R^{2\gamma+1}\) of its probability. So \(d\varepsilon/dR\propto R^{2\gamma-1}\) and the energy shift goes as \(R^{2\gamma}\), one power of the small quantity \(ZR\) higher than (12).

Solving \(\langle F\rangle=F_S\) with the sphere gives \(Z=86.20\). Changing \(r_0\) by \(-10\%\) and \(+10\%\) gives 86.04 and 86.36, so within this model the crossing is at \(Z\approx86\).

## Worked example: hydrogen-like lead

For \(Z=82\), \(x=82/137.036=0.59838\), \(\gamma=\sqrt{1-0.59838^2}=0.80121\), \(2\gamma-1=0.6024\) and \(\gamma(2\gamma-1)=0.48267\).

The envelope radius is \(0.52918/82=0.0064534\) Å, and the field there is \(82^3\times51.422=2.8352\times10^7\) V/Å. The Schrödinger mean is twice that, \(5.6705\times10^7\) V/Å, and \(5.6705\times10^7/1.3233\times10^8=0.4285\). The Dirac point-nucleus mean is \(5.6705\times10^7/0.48267=1.1748\times10^8\) V/Å, or \(0.8878\,F_S\). The local exponent (7) is

\[
n=3+\frac{0.59838^2\,(4\times0.80121-1)}{0.80121\times0.48267}=5.04 ,
\]

so near lead the point-nucleus mean grows as about the fifth power of \(Z\).

The region with \(F>F_S\) has the radius \(r_S=0.0038616\times\sqrt{0.59838}=0.0029871\) Å. The upper limit in (8) is \(2\times82\times0.0029871/0.52918=0.92576\), and the probability is 0.1147. The median radius is 0.0073496 Å, and (1) gives the median field \(0.59838\times(0.0038616/0.0073496)^2=0.1652\) in units of \(F_S\). The mean, 0.8878, is more than five times the median. This ion, with a point-nucleus mean field of \(0.89\,F_S\), has its electron in a field above \(F_S\) with a probability of only about one in nine.

The model radius is \(R=1.2\times10^{-5}\times(2.5\times82)^{1/3}=7.08\times10^{-5}\) Å, so \(ZR=0.011\) in atomic units. The integration gives \(\langle F\rangle=1.05\times10^8\) V/Å, which is \(1.05\times10^{18}\) V/m or \(0.79\,F_S\). The loss relative to the point-nucleus value is \(1-0.7945/0.8878=0.105\). A nucleus about a hundredth the size of the orbit removes a tenth of the mean field, because the exponent in (12) is only 0.6024. Repeating the integration with radii \(R/10\) and \(R/100\), where the leading power should dominate, gives the exponent 0.6037. The energy moves much less: from \(510999\times(0.80121-1)=-101581\) eV for the point to about \(-101514\) eV for the sphere, a change below one part in a thousand of the binding energy.

## Comparison of the estimates

| Level | \(\langle F\rangle/F_S\) | Lead | Crossing \(Z\) |
|---|---|---|---|
| Field at \(r=1/Z\) | \(x^3\) | half of 0.43 | 137 |
| Schrödinger mean | \(2x^3\) | 0.43 | 109 |
| Dirac, point | \(2x^3/[\gamma(2\gamma-1)]\) | 0.89 | 84 |
| Dirac, sphere | numerical | 0.79 | 86 |

Up to about the crossing, the envelope argument gets the order of magnitude of the field, and it places the crossing at a \(Z\) of order \(1/\alpha\). At larger \(Z\) it falls behind: the point-nucleus mean diverges at \(Z=118.68\), where \(x^3\) is still below one, and for the sphere the last section finds a mean near \(170\,F_S\) at \(Z\approx170\), where \(x^3\) is about 2. The factor of 2 in the field that the envelope argument misses costs only a factor \(2^{1/3}\) in \(Z\), because a cube root is taken, and moves the crossing from 137 to 109. Relativity is a correction of similar size: for lead the Schrödinger mean is a little over half of the sphere value, and the Schrödinger crossing lies more than twenty units of \(Z\) above the sphere crossing. The nuclear size moves the crossing back by about two units. A linear estimate with the lead values agrees in size: a fractional loss of 0.105 is made up by \(\delta Z/Z\approx0.105/5.04\), about 2.1 per cent, against the computed shift \((86.20-83.92)/83.92\), about 2.7 per cent.

The numerical check tests these steps. It verifies symbolically that the two analytic 1s states solve their radial equations, and it checks the tunnelling exponent and the Schrödinger crossing by quadrature. It integrates (9) for a point nucleus starting from \(\theta=0\), without the analytic solution, and reproduces (5) to a relative \(10^{-7}\) and (6) to \(10^{-6}\) at \(Z=1,5,50,82\). The same integration confirms the coefficient \(\tfrac32\), the exponent (7), the probability (8), the median and the point crossing. A quadrature of the analytic density shows that the decade contributions shrink towards the origin at \(Z=118\) and grow at \(Z=119\). For the sphere it asserts the Hellmann–Feynman relation, (11) and the exponent in (12).

## Why the crossing does not create pairs

In a uniform field that extends over a length \(L>2c^2/F\), the energies in a window of width \(FL-2c^2\) belong to the lower continuum on one side and the upper continuum on the other, so tunnelling at these energies conserves energy. Around a nucleus \(V\to0\) far away, and there the lower continuum occupies only \(E\le-c^2\). In the single-particle picture with a static nucleus, a pair forms when an electron leaves the lower continuum and enters an empty level. The cheapest final state has the electron in an empty 1s level, with \(E=c^2+\varepsilon\), and the hole at the top of the lower continuum, which is a positron at rest far away with energy \(c^2\). The cost is

\[
\Delta=\varepsilon+2c^2 . \tag{13}
\]

At the sphere crossing \(\varepsilon=-1.137\times10^5\) eV, so \(\Delta=2\times510999-1.137\times10^5=9.08\times10^5\) eV. A static field supplies no energy to pay this, and the vacuum around such a nucleus is stable although \(\langle F\rangle=F_S\). Spontaneous creation becomes possible only once \(Z\) reaches the critical charge \(Z_{\rm cr}\) where \(\varepsilon=-2c^2\), and there it needs a vacancy in the 1s level, which holds two spin states.

The point nucleus cannot reach this condition. As \(x\to1\), (5) gives \(\gamma\to0\) and \(\varepsilon\to-c^2\), the middle of the gap. For \(x>1\), \(\gamma\) is imaginary, both solutions \(r^{\pm\gamma}\) oscillate without end towards the origin, and neither can be preferred. A heuristic version of the opening estimate suggests why \(x\), rather than \(F/F_S\), is in control. For a fast electron held within \(r\) the kinetic energy is about \(cp\approx c/r\), so the total is about \((c-Z)/r\). The deep potential near the nucleus is outweighed by the cost of confinement as long as \(Z<c\). For \(Z>c\) the energy falls as \(r\) shrinks until the nuclear radius stops it.

With the sphere, (9) can also be used for \(Z>c\), as long as the 1s level has not passed the edge of the lower continuum. Set \(\varepsilon=-2c^2\) and adjust \(Z\) until the angles match; the outer starting value becomes \(\tan^2\theta=(2c^2-Z/r)/(Z/r)\). The exterior problem also has a closed solution. Let \(D=r\,d/dr\). Multiplying (4) by \(r\), with \(\varepsilon-V+2c^2=Z/r\) and \(\varepsilon-V=-2c^2+Z/r\),

\[
DP=P+xQ,\qquad DQ=-Q+(2cr-x)P .
\]

The first gives \(Q=(D-1)P/x\). Then \((D+1)Q=(D^2-1)P/x\), and the second becomes \(D^2P=(1-x^2+2Zr)P\), using \(cx=Z\). With \(y=\sqrt{8Zr}\), \(D=\tfrac12y\,d/dy\) and \(2Zr=y^2/4\), so

\[
\left(y\frac{d}{dy}\right)^2P=(y^2-\nu^2)P,\qquad\nu=2\sqrt{x^2-1}.
\]

The decaying solution is the modified Bessel function \(K_{i\nu}(y)=\int_0^\infty e^{-y\cosh t}\cos\nu t\,dt\). To verify it, let \(u=e^{-y\cosh t}\). Then \((y\partial_y)^2u=(y^2\cosh^2t-y\cosh t)u\) and \(\partial_t^2u=(y^2\sinh^2t-y\cosh t)u\), so \((y\partial_y)^2u-y^2u=\partial_t^2u\). Two integrations by parts turn \(\int\partial_t^2u\cos\nu t\,dt\) into \(-\nu^2K_{i\nu}\); the boundary terms vanish because \(\partial_tu\) and \(\sin\nu t\) are zero at \(t=0\) and \(u\) decays at infinity. The function falls roughly as \(e^{-\sqrt{8Zr}}\), so the state at the edge of the lower continuum is still normalisable and has a mean field. Matching at the nuclear surface requires

\[
\tan\theta(R)=\frac1x\left[\frac y2\frac{K_{i\nu}'(y)}{K_{i\nu}(y)}-1\right]_{y=\sqrt{8ZR}} ,
\]

with \(\theta(R)\) from the interior integration. The numerical matching gives \(Z_{\rm cr}=169.71\) at \(R=9.0\times10^{-5}\) Å, and the program asserts that this Bessel condition and (11) hold there to a relative \(10^{-6}\). The radius rule is here extended far beyond the nuclei it roughly describes, and screening and vacuum polarization are left out, so the model supports \(Z_{\rm cr}\approx170\) and no finer figure.

At that charge the computed mean field is about \(170\,F_S\) (174 in the output), two orders of magnitude above the Schwinger value. It is bounded by the surface field, \(x/(cR)^2\) in units of \(F_S\) by (1), which is the largest field of the sphere. Since \(Z_{\rm cr}\) lies well above 118.68, where the point-nucleus mean is already infinite, the value exists only because \(R\) is finite, and it should be read as an order of magnitude for this nuclear model. Between \(Z\approx86\) and \(Z\approx170\) the model has a 1s electron in a mean field above \(F_S\) while (13) is still positive.

## Calculated quantities

```
1/alpha = 137.0360
Bohr radius = 0.52918 A
hartree = 27.211 eV
m c^2 = 510999 eV
reduced Compton wavelength = 0.0038616 A
atomic unit of field = 51.422 V/A
F_S in atomic units = 2.5734e+06
F_S = 1.3233e+08 V/A
F_S = 1.3233e+18 V/m
tunnelling exponent at F = 0.3 F_S = 10.472
H: Schroedinger <F> = 102.84 V/A
H: Schroedinger <F> = 1.0284e+12 V/m
H: <F>/F_S = 7.7719e-07
H: Dirac/Schroedinger - 1 = 7.99e-05
Z=50: Dirac/Schroedinger = 1.2458
Pb: Z = 82
Pb: x = 0.59838
Pb: gamma = 0.80121
Pb: gamma(2 gamma-1) = 0.48267
Pb: a0/Z = 0.0064534 A
Pb: field at a0/Z = 2.8352e+07 V/A
Pb: Schroedinger <F> = 5.6705e+07 V/A
Pb: Schroedinger <F>/F_S = 0.4285
Pb: Dirac point <F> = 1.1748e+08 V/A
Pb: Dirac point <F>/F_S = 0.8878
Pb: Dirac sphere <F> = 1.0514e+08 V/A
Pb: Dirac sphere <F>/F_S = 0.7945
Pb: Dirac sphere <F> = 1.0514e+18 V/m
Pb: local exponent (point) = 5.0415
Pb: r_S = 0.0029871 A
Pb: 2 Z r_S/a0 = 0.92576
Pb: probability F > F_S (point) = 0.1147
Pb: median radius = 0.0073496 A
Pb: median field/F_S = 0.1652
model r0 (rough) = 1.2e-05 A
model A/Z (rough) = 2.5
Pb: R = 7.0756e-05 A
Pb: Z R/a0 = 0.010964
Pb: fractional loss of <F> from size = 0.1051
Pb: 2 gamma-1 = 0.6024
Pb: numerical R exponent = 0.6037
Pb: eps point = -101581 eV
Pb: eps sphere = -101514 eV
crossing Z, field at a0/Z = 137.04
crossing Z, Schroedinger = 108.77
x at Schroedinger crossing = 0.7937
crossing Z, Dirac point = 83.92
crossing Z, Dirac sphere = 86.20
crossing Z for r0 -10%, +10% = 86.04, 86.36
divergence Z, Dirac point = 118.68
eps at sphere crossing = -1.1367e+05 eV
pair cost at sphere crossing = 9.0833e+05 eV
Z_cr (sphere) = 169.71
R at Z_cr = 9.017e-05 A
<F>/F_S at Z_cr = 174
```
